\section*{The gain seen by laser photons stays below the loss}

\section{Definitions and conventions}

A single laser mode holds $S$ photons, and the active volume $V$ holds $M$ electron--hole pairs, so the carrier density is $N=M/V$. All coefficients below are rates per unit time. Because the squared matrix element of the photon creation operator is $S+1$, emission into the mode occurs at the rate $a(M)(S+1)$: the part $aS$ is stimulated and the part $a$ is spontaneous. Absorption by the carriers occurs at the rate $b(M)S$. Mirrors and internal absorption together remove photons at the rate $\kappa S$. Thermal photons entering from outside are neglected, since the photon energy is far above $k_BT$.

The net gain and the spontaneous emission factor are
\begin{equation}
G=a-b,\qquad n_{\rm sp}=\frac{a}{G}\quad (G>0).
\end{equation}
Since $b\ge 0$, $n_{\rm sp}\ge 1$. Dividing by the group velocity $v_g$ gives the modal gain $g=G/v_g$ and the loss $\alpha=\kappa/v_g$ in cm$^{-1}$. The threshold carrier number $M_{\rm th}=VN_{\rm th}$ is defined by $G(M_{\rm th})=\kappa$, and the fractional gain deficit is $\delta=1-G/\kappa$. Pairs are injected at the rate $P$ and lost at the rate $R(M)$ by all processes other than exchange with this mode. The laser is stationary. A prime denotes $d/dM$.

\section{The belief and its appeal}

The belief is that above threshold the gain equals the loss exactly, so that the carrier density is frozen at $N_{\rm th}$ and all further current becomes light. It has a short derivation. If spontaneous emission into the mode is dropped, the photon equation is
\begin{equation}
\frac{dS}{dt}=(G-\kappa)S ,
\end{equation}
and a steady state with $S\neq0$ requires $G=\kappa$. The resulting straight line of light against current is a very good approximation within this model, except close to threshold: for the diode treated below it is 7\% too low at 3.1~mA, but accurate to better than 0.1\% from 4~mA upward. The fault is that the dropped term is the one that starts the laser, and it does not vanish when the laser is on.

\section{Refutation by photon balance}

Treat $S$ and $M$ first as smooth variables without fluctuations, the mean-field or rate-equation description. Gains minus losses give
\begin{equation}
\frac{dS}{dt}=a(S+1)-bS-\kappa S=(G-\kappa)S+a .
\label{photon}
\end{equation}
If $G$ were equal to $\kappa$, the right side would be $a>0$ and $S$ would keep growing. A steady state therefore needs $G<\kappa$:
\begin{equation}
\kappa-G=\frac{a}{S}.
\end{equation}
Insert $G=\kappa(1-\delta)$ and $a=n_{\rm sp}G=n_{\rm sp}\kappa(1-\delta)$, then divide by $\kappa$ and multiply by $S$:
\begin{equation}
\delta S=n_{\rm sp}(1-\delta)
\quad\Longrightarrow\quad
\delta=\frac{n_{\rm sp}}{S+n_{\rm sp}}\simeq\frac{n_{\rm sp}}{S}\quad(S\gg n_{\rm sp}).
\label{delta}
\end{equation}
The mode is an amplifier of its own spontaneous emission. The stored light is $a/(\kappa-G)$, and a large photon number needs a small but finite difference. Complete inversion ($b=0$, $n_{\rm sp}=1$) gives the smallest deficit at given $S$, namely $1/(S+1)$.

The restriction to a steady state matters. After switch-on, $G$ may exceed $\kappa$ while $S$ grows.

For the carriers, each emission removes a pair and each absorption creates one:
\begin{equation}
\frac{dM}{dt}=P-R-a(S+1)+bS=P-R-GS-a .
\end{equation}
Adding Eq.~(\ref{photon}) cancels $GS$ and $a$, so in the steady state
\begin{equation}
\kappa S=P-R(M).
\label{li}
\end{equation}
Near threshold $G(M)\simeq\kappa-G'(M_{\rm th})(M_{\rm th}-M)$. Equating $\kappa-G$ with $a/S\simeq n_{\rm sp}\kappa/S$ gives
\begin{equation}
M_{\rm th}-M\simeq\frac{n_{\rm sp}\kappa}{G'(M_{\rm th})\,S}.
\label{dm}
\end{equation}
In mean field the density thus approaches $N_{\rm th}$ from below without reaching it.

\section{A gain model for a quantum well}

Numbers require $a$ and $b$. In a well of thickness $d$ with parabolic bands of mass $m_j$ ($j=c$ for electrons, $h$ for holes), the states below energy $E$ in area $A$ number $2\,\pi k^2A/(2\pi)^2=Am_jE/(\pi\hbar^2)$, because $k^2=2m_jE/\hbar^2$. The density of states is constant. With $u_j$ the quasi-Fermi energy above the band edge in units of $k_BT$,
\begin{equation}
\frac{N}{N_j}=\int_0^\infty\!\frac{dx}{1+e^{x-u_j}}=\ln(1+e^{u_j}),\qquad
N_j=\frac{m_jk_BT}{\pi\hbar^2d}.
\end{equation}
Hence $e^{-N/N_j}=1/(1+e^{u_j})$, which is the probability that the edge state is unoccupied. Its occupation is $f_j=1-e^{-N/N_j}$.

Emission at the band edge needs an electron and a hole; absorption needs neither to be present. The matrix element is the same for both, so
\begin{align}
a&=G_{\max}f_cf_h,\qquad b=G_{\max}(1-f_c)(1-f_h),\\
G&=G_{\max}(f_c+f_h-1)=G_{\max}\left(1-e^{-N/N_c}-e^{-N/N_h}\right).
\end{align}
Since $(1-f_j)/f_j=e^{-u_j}$, one has $b/a=e^{-(u_c+u_h)}$ and
\begin{equation}
n_{\rm sp}=\frac{1}{1-b/a}=\frac{1}{1-\exp[(E_{\rm ph}-\Delta\mu)/k_BT]},
\end{equation}
where $E_{\rm ph}$ is the photon energy and $\Delta\mu$ the separation of the quasi-Fermi levels.

\section{The size of the deficit in a diode laser}

Take an edge emitter near 1300~nm at 300~K, with rough typical parameters: length $L=300~\mu$m, width 2~$\mu$m, three 7~nm wells, masses $0.05$ and $0.25\,m_e$, group index 3.7, facet reflectivity $\mathcal R=0.3$, internal loss 10~cm$^{-1}$, confinement factor $\Gamma=0.04$ and saturated material gain 3000~cm$^{-1}$. The other recombination is $R=V(AN+BN^2+CN^3)$ with $A=10^8$~s$^{-1}$, $B=10^{-10}$~cm$^3$/s and $C=5\times10^{-29}$~cm$^6$/s.

The mirror loss is $\ln(1/0.3)/(0.03~\mathrm{cm})=40.13$~cm$^{-1}$, so $\alpha=50.13$~cm$^{-1}$ and $\kappa=406$~ns$^{-1}$. With $N_c=7.71\times10^{17}$ and $N_h=3.86\times10^{18}$~cm$^{-3}$, the condition $120\,(1-e^{-N/N_c}-e^{-N/N_h})=50.13$ gives $N_{\rm th}=2.395\times10^{18}$~cm$^{-3}$. There $n_{\rm sp}=1.058$, and the threshold current $qR(M_{\rm th})$ is 3.03~mA. Every injected electron is assumed to deliver one pair to the wells, so $P=I/q$. Solving the two rate equations then gives the following values.

\begin{center}
\begin{tabular}{cccc}
$I$ (mA) & $S$ & $\delta$ & $N_{\rm th}-N$ (cm$^{-3}$)\\ \hline
2 & $4.14$ & $0.216$ & $4.04\times10^{17}$\\
4 & $1.49\times10^{4}$ & $7.08\times10^{-5}$ & $1.50\times10^{14}$\\
10 & $1.07\times10^{5}$ & $9.87\times10^{-6}$ & $2.09\times10^{13}$\\
20 & $2.61\times10^{5}$ & $4.06\times10^{-6}$ & $8.58\times10^{12}$\\
40 & $5.68\times10^{5}$ & $1.86\times10^{-6}$ & $3.94\times10^{12}$
\end{tabular}
\end{center}

At 20~mA, Eq.~(\ref{delta}) gives $1.0577/(2.6078\times10^5)=4.056\times10^{-6}$. Integrating the rate equations for 30~ns from an empty mode and half the threshold density ends at the same value. The gain is low by $50.13\times4.056\times10^{-6}=2.033\times10^{-4}$~cm$^{-1}$. Division by the gain slope, 23.7~cm$^{-1}$ per $10^{18}$~cm$^{-3}$, gives the tabulated density deficit: 108 pairs out of $3.02\times10^7$. The output from both facets is 13~mW. If only 80\% of the injected electrons reached the wells, the output would be 9.9~mW and $\delta$ would be $5.3\times10^{-6}$.

Between 10 and 40~mA, $S$ rises by a factor 5.30 and $\delta$ falls by the same factor. At 2~mA, below threshold, the same balance holds with a large deficit. The threshold is a steep passage from $\delta$ of order one to $\delta$ of order $10^{-5}$, with no point at which $\delta$ becomes zero.

\section{Which average lies below the loss}

Carriers and photons fluctuate, and the mean-field argument silently replaces $\langle GS\rangle$ by $\langle G\rangle\langle S\rangle$. This changes what the deficit means. Let the emission, absorption and loss events be random jumps with the rates already given. Pumping and other recombination do not change $S$, so for any function $F(S)$ with a stationary mean
\begin{equation}
0=\big\langle a(S+1)[F(S+1)-F(S)]\big\rangle
+\big\langle(b+\kappa)S[F(S-1)-F(S)]\big\rangle .
\label{jump}
\end{equation}

First take $F=S$. The brackets are $+1$ and $-1$, which gives $0=\langle(G-\kappa)S\rangle+\langle a\rangle$, or
\begin{equation}
\kappa-\frac{\langle GS\rangle}{\langle S\rangle}=\frac{\langle a\rangle}{\langle S\rangle}.
\label{weighted}
\end{equation}
The $1/S$ deficit therefore belongs to the gain weighted by photon number, the gain that an average photon sees.

Next take the harmonic number $F=\sum_{j=1}^{S}1/j$, with $F(0)=0$. It rises by $1/(S+1)$ on emission and falls by $1/S$ on removal. These factors cancel $S+1$ and $S$ in Eq.~(\ref{jump}), except that nothing can be removed when $S=0$. Let $\theta_0=1$ for $S=0$ and zero otherwise. Then
\begin{equation}
0=\langle a\rangle-\langle(b+\kappa)(1-\theta_0)\rangle
\quad\Longrightarrow\quad
\kappa-\langle G\rangle=\langle(\kappa+b)\theta_0\rangle .
\label{time}
\end{equation}
The plain time average of the gain falls short of the loss only through moments when the mode is empty. Well above threshold these are extremely rare.

The two laws agree because gain and photon number are anticorrelated. Writing $\langle GS\rangle=\langle G\rangle\langle S\rangle+\mathrm{cov}(G,S)$ and neglecting the empty-mode term, Eqs.~(\ref{weighted}) and (\ref{time}) require $\mathrm{cov}(G,S)=-\langle a\rangle$. The gain is lower when there are more photons to use it.

The time-averaged density follows by expanding $G$ about $\langle M\rangle$:
\begin{equation}
\kappa\simeq\langle G\rangle\simeq G(\langle M\rangle)+\tfrac12G''\,\mathrm{var}(M)
\simeq\kappa+G'(\langle M\rangle-M_{\rm th})+\tfrac12G''\,\mathrm{var}(M),
\end{equation}
so that
\begin{equation}
\langle M\rangle-M_{\rm th}\simeq-\frac{G''}{2G'}\,\mathrm{var}(M).
\label{shift}
\end{equation}
Here $G''<0$, because filling the bands makes the gain saturate. Once the pumping is strong enough that the mode is almost never empty, the mean density therefore lies slightly \emph{above} threshold. Equation~(\ref{dm}) is thus not the displacement of the time-averaged density.

\section{The size of the fluctuations}

For small deviations $x=(\delta M,\delta S)$ from the steady state, $\dot x=Jx+\text{noise}$. The covariance matrix $C$ is stationary when $JC+CJ^{T}=-D$, where $D$ sums, over all events, the rate times the product of the jumps. With $Q=G'S+a'$, $W=a(S+1)+bS$ and Poissonian pumping,
\begin{equation}
J=\begin{pmatrix}-R'-Q&-G\\ Q&G-\kappa\end{pmatrix},\quad
D=\begin{pmatrix}P+R+W&-W\\-W&W+\kappa S\end{pmatrix}.
\end{equation}
The steady balance $(b+\kappa)S=a(S+1)$ turns $D_{SS}$ into $2a(S+1)$, and $G-\kappa=-a/S$. The $SS$ component is then $2QC_{MS}-2(a/S)C_{SS}=-2a(S+1)$. Dividing by $2S$, with $Q/S\simeq G'$ and $S\gg1$,
\begin{equation}
G'C_{MS}\simeq-a\left(1-\frac{C_{SS}}{S^2}\right).
\end{equation}
This is the required anticorrelation, up to a small remainder left by linearization.

For the diode at 20~mA the relative photon noise $\sqrt{C_{SS}}/S$ is 0.0176, so linear theory gives a fraction $1-0.0176^2=0.9997$ of the required covariance $-a$. The rms carrier fluctuation is $4.6\times10^4$ pairs, or 0.15\% of $M_{\rm th}$, some 400 times the mean-field deficit of 108 pairs. Equation~(\ref{shift}) places the time-averaged carrier number 48 pairs above threshold.

A small laser allows the full master equation to be solved. Take $\kappa=1$, $G_{\max}=2.4$, band-filling numbers 15 and 77 in place of $VN_c$ and $VN_h$, and $R=0.2M$; then $M_{\rm th}=47.3$. In the table, $\delta_S$ is the photon-weighted deficit, $\delta_t$ the right side of Eq.~(\ref{time}), and the last two columns are displacements from $M_{\rm th}$.

\begin{center}
\begin{tabular}{cccccc}
$P$ & $\langle S\rangle$ & $\delta_S$ & $\delta_t$ & master eq. & mean field\\ \hline
6 & 0.755 & 0.754 & 0.751 & $-21.1$ & $-21.2$\\
30 & 20.2 & 0.0527 & $1.0\times10^{-3}$ & $+1.58$ & $-1.99$\\
50 & 40.3 & 0.0264 & $6.0\times10^{-7}$ & $+1.22$ & $-1.06$\\
90 & 80.3 & 0.0132 & $\sim10^{-14}$ & $+0.95$ & $-0.54$
\end{tabular}
\end{center}

At $P=6$, well below threshold, the mode is often empty and the two deficits nearly coincide. They separate gradually as the pumping passes through threshold, and from $P=30$ upward they differ by a factor of 50 or more. The directly averaged gain was tested against $\delta_t$ to an absolute accuracy of $10^{-8}$, so the last entry rests on the computed probability of an empty mode. Rounding and the finite grid leave only its order of magnitude meaningful. At $P=90$ Eq.~(\ref{shift}), with the variance from the master equation, gives $+0.98$ against the computed $+0.95$. Linear noise theory gives a variance of 63 against 70, so it is only a fair approximation in so small a laser.

\section{What moves the density in a real diode}

The parameters describe a short quantum-well edge emitter, for which a threshold of a few milliamperes is reasonable. The value $n_{\rm sp}=1.06$ is at the low end of a rough range of 1 to 2; at fixed $S$ the deficit scales in proportion. The single-mode assumption is also an idealization, because an uncoated cavity of this kind has side modes. If one mode sits exactly at the gain peak and the gain falls parabolically to zero 30 to 60~nm from that peak, they hold 2 to 8\% of the photons at 20~mA, 5 to 19\% at 10~mA and roughly a third to three quarters at 4~mA. The 4~mA row therefore applies only to a laser with its side modes suppressed, and at 10~mA side modes would raise the deficit of the main mode by roughly 5 to 25\%. They also exchange photons with the main mode through the shared carriers: at 20~mA linear theory then gives the main mode a relative photon noise of about 0.020 to 0.043 instead of 0.0176, while the carrier noise changes by less than 1\%. A mode centred on the peak is the most favourable case. With the peak 0.4 of a mode spacing from the main mode, the side modes hold 4 to 16\% of the photons at 20~mA and the relative noise of the main mode is 0.037 to 0.13; with the peak halfway between two modes, those two lase with equal strength. Three further assumptions can be sized at 20~mA.

\emph{Gain compression.} Strong light reduces the gain at fixed density, here by the factor $1/(1+\varepsilon s)$ with $s=\Gamma S/V$ and a rough $\varepsilon=10^{-17}$~cm$^3$. Then $\varepsilon s=0.0083$, and the density must rise by 0.73\% to restore the gain. This is about 2000 times the mean-field deficit and of opposite sign. The photon balance still holds for the compressed gain, which stays below $\kappa$ by $a/S$. Compression also damps the noise: in linear theory it lowers the rms carrier fluctuation from $4.6\times10^4$ to $3.7\times10^4$ pairs.

\emph{Heating.} At a rough 1.2~V and 100~K/W, the dissipated $24-13=11$~mW warms the device by 1.1~K. With $G_{\max}$ and $\kappa$ held fixed, $N_{\rm th}$ is proportional to $T$ through $N_c$ and $N_h$, and rises by 0.37\%. A second hole subband, placed by the infinite-well formula with the in-plane mass $0.25\,m_e$, would hold 3.9\% as many holes as the first at the same quasi-Fermi level. Confinement is governed by the mass along the growth direction, which is usually larger for heavy holes; a value of $0.45\,m_e$ raises the share to about 18\%. Including this subband in the gain model would raise $N_{\rm th}$ by about 3\% in the first case and 13\% in the second, but would not change the balance law. Finite barriers bring the subbands closer than the infinite-well formula does: for a valence-band offset of 0.1 to 0.2~eV and a growth-direction mass of $0.45\,m_e$ in well and barrier, the share is 31 to 38\% and this subband raises $N_{\rm th}$ by 22 to 27\%.

\emph{Open mirrors.} The light is not uniform along the cavity. Let $h$ be the modal gain minus the internal loss. Per unit frequency, spontaneous emission adds $n_{\rm sp}g$ to the photon flux per unit length, so one pass builds up $w=(n_{\rm sp}g/h)(e^{hL}-1)$. With $q=\mathcal Re^{hL}$ and round-trip phase $\phi$, noise from the two directions sums to $w(1+q)/|1-qe^{i\phi}|^2$ at a facet. Its phase average is $w(1+q)/(1-q^2)=w/(1-q)$. A mode occupies the bandwidth $v_g/2L$, and its flux falls as $e^{-h(L-z)}$ away from the facet, so both directions together hold
\begin{equation}
S=\frac{2}{v_g}\,\frac{v_g}{2L}\,\frac{w}{1-q}\,\frac{1-e^{-hL}}{h}.
\end{equation}
Let $\Delta=\alpha-g$ be the small gain deficit. Then $1-q\simeq\Delta L$, while elsewhere $e^{hL}\simeq1/\mathcal R$, and
\begin{equation}
\Delta=K\frac{n_{\rm sp}g}{S},\qquad K=\frac{(1-\mathcal R)^2}{\mathcal R\ln^2\mathcal R}.
\end{equation}
For $\mathcal R=0.3$, $K=1.127$, which raises $\delta$ from $4.06\times10^{-6}$ to $4.6\times10^{-6}$; for $\mathcal R\to1$, $K\to1$.

In this diode at 20~mA, then, the estimated shifts of carrier density by compression and heating far exceed the one due to spontaneous emission. The spontaneous-emission deficit is a statement about photon balance: the photons see a gain a few parts per million below the loss, and that difference is what spontaneous emission supplies. Most of the computed values are collected in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
DIODE INPUTS (rough typical values)
wavelength 1300 nm, temperature 300 K
length 300 um, width 2 um, 3 wells of 7 nm
masses: electron 0.05 m_e, hole 0.25 m_e
group index 3.7, confinement 0.04, facet R 0.3
saturated material gain 3000 cm^-1
recombination A 1e+08 1/s, B 1e-10 cm^3/s, C 5e-29 cm^6/s
DERIVED
active volume 1.260e-11 cm^3
band densities: electron 7.714e+17, hole 3.857e+18 cm^-3
loss: internal 10.0, mirror 40.13, total 50.13 cm^-1
photon loss rate 406.2 1/ns, photon lifetime 2.46 ps
threshold density 2.3951e+18 cm^-3, current 3.028 mA
n_sp at threshold 1.0577
modal gain slope 23.69 cm^-1 per 1e18 cm^-3
RATE EQUATIONS: I (mA), S, 1-G/kappa, N_th-N (cm^-3)
    2.0  4.1363e+00  2.1573e-01  4.0370e+17
    4.0  1.4936e+04  7.0811e-05  1.4982e+14
   10.0  1.0712e+05  9.8732e-06  2.0890e+13
   20.0  2.6078e+05  4.0557e-06  8.5813e+12
   40.0  5.6809e+05  1.8618e-06  3.9392e+12
log slope of deficit against S, 10 to 40 mA: -1.00000
AT 20 mA
output power, both facets 12.96 mW
gain deficit 2.033e-04 cm^-1
fractional deficit from time integration 4.0557e-06
relative density deficit 3.583e-06
carrier number at threshold 3.0178e+07, deficit 108.1
rms carrier number noise 4.625e+04, relative 1.53e-03
rms photon noise relative to S 1.758e-02
share of 1/S deficit cancelled in <G> (linear noise) 0.99969
time-mean carrier number minus threshold +47.9
NEGLECTED EFFECTS AT 20 mA
compression coefficient 1e-17 cm^3: gain cut 8.279e-03
  relative density rise 7.350e-03, over deficit 2051
heating with 1.2 V, 100 K/W: 1.10 K, density rise 3.68e-03
second hole subband: extra holes 0.039 of the first
facet factor K: formula 1.1268, noise sum 1.1268
SMALL LASER, kappa=1, G_max=2.4, bands 15 and 77, other loss 0.2 M
threshold carrier number 47.341
pump, <S>, deficits: photon-weighted, time-mean, rate equation
     6    0.755  0.75431  7.506e-01  0.73091
    30   20.216  0.05274  1.019e-03  0.04855
    50   40.287  0.02642  6.012e-07  0.02540
    90   80.342  0.01323  1.496e-14  0.01296
pump, M - M_th: master-equation mean, rate equation
     6   -21.114   -21.234
    30    +1.581    -1.993
    50    +1.223    -1.057
    90    +0.951    -0.543
pump 90: curvature estimate of mean shift +0.983
pump 90: var M master 70.50, linear noise 63.40
\end{verbatim}
